# Why spin-conserving scattering damps spin waves but not uniform precession: a numerical check

```python
"""
Result under test: spin-conserving scattering leaves uniform precession
undamped, but damps a spin wave of wavevector q with alpha(q) = eta*q^2,
  eta = share*(hbar/gap)*(v^2*tau/3)/(1+(gap*tau/hbar)^2).
gap: exchange splitting; v: Fermi velocity; tau: momentum relaxation time;
share: part of the total spin density carried by mobile electrons.
Units: eV, nm, fs; spin densities in hbar/nm^3. The lattice test uses
hopping = lattice constant = hbar = 1.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

HBAR = sc.hbar / sc.e * 1e15
MASS = sc.m_e * 1e12 / sc.e          # eV fs^2/nm^2
MU_B = sc.physical_constants["Bohr magneton"][0]

# ---------- example: rough permalloy-like regime ----------
fermi_energy = 5.0
gap = 1.0
tau = 3.0
magnetization = 8.0e5                # A/m
stiffness = 4.0e-3                   # eV nm^2
frequency = 10.0e9                   # Hz
background = 0.008
thickness = 20.0                     # nm
temperature = 300.0                  # K

v = np.sqrt(2 * fermi_energy / MASS)
k_fermi = MASS * v / HBAR
density = k_fermi**3 / (3 * np.pi**2)
dos = 3 * density / (4 * fermi_energy)      # per spin, 1/(eV nm^3)
s_mobile = dos * gap / 2
s_total = magnetization / (2 * MU_B) * 1e-27
share = s_mobile / s_total
uniform_energy = sc.h * frequency / sc.e


def eta_formula(share_, gap_, v_, tau_):
    return (share_ * HBAR / gap_ * v_**2 * tau_ / 3
            / (1 + (gap_ * tau_ / HBAR)**2))


# ---------- kinetic equation solved as an eigenvalue problem ----------
def spin_wave(q, tau_, s_local):
    """Return hbar*omega, spin current and total transverse spin."""
    n = 32
    c, w = np.polynomial.legendre.leggauss(n)
    w = w / 2
    total = s_mobile + s_local
    inner = gap - uniform_energy
    if s_local > 0:
        self_exchange, cross_exchange = 0.0, inner / s_local
    else:
        self_exchange, cross_exchange = inner / s_mobile, 0.0
    mean_s = np.append(w, 0.0)
    local = np.append(np.zeros(n), 1.0)
    bend = stiffness * q**2 / total * (mean_s + local)
    field_e = self_exchange * mean_s + cross_exchange * local - bend
    field_l = cross_exchange * mean_s - bend
    chi = s_mobile / gap
    flow = HBAR * v * q * c
    matrix = np.zeros((n + 1, n + 1), complex)
    matrix[:n, :n] = np.diag(gap + flow - 1j * HBAR / tau_)
    matrix[:n] += 1j * HBAR / tau_ * mean_s
    matrix[:n] -= np.outer(flow * chi + s_mobile, field_e)
    matrix[n] = ((uniform_energy + cross_exchange * s_mobile) * local
                 - s_local * field_l)
    if s_local == 0:
        matrix = matrix[:n, :n]
    values, vectors = np.linalg.eig(matrix)
    pick = np.argmin(abs(values - uniform_energy - stiffness * q**2))
    vec = vectors[:, pick]
    current = v * np.sum(w * c * vec[:n])
    spin = np.sum(w * vec[:n]) + (vec[n] if s_local > 0 else 0.0)
    return values[pick], current, spin


def alpha_kinetic(q, tau_, s_local):
    value = spin_wave(q, tau_, s_local)[0]
    return -value.imag / value.real


s_rest = s_total - s_mobile
worst_kinetic = 0.0
for s_local in (0.0, s_rest):
    part = s_mobile / (s_mobile + s_local)
    for tau_ in (0.3, 1.0, 3.0, 10.0):
        e0 = spin_wave(0.0, tau_, s_local)[0]
        assert abs(e0.real / uniform_energy - 1) < 1e-7
        assert abs(e0.imag / e0.real) < 1e-8
        q = 0.05
        ratio = (alpha_kinetic(q, tau_, s_local)
                 / (eta_formula(part, gap, v, tau_) * q**2))
        worst_kinetic = max(worst_kinetic, abs(ratio - 1))
        # spin current of the eigenmode against the derived current law
        e, current, spin = spin_wave(q, tau_, s_local)
        m_plus = spin / (s_mobile + s_local)
        gradient = 1j * q * e / HBAR * m_plus
        law = (-HBAR * s_mobile / gap * v**2 * tau_ / 3 * gradient
               / (1 + 1j * gap * tau_ / HBAR))
        assert abs(current / law - 1) < 0.02
# remaining difference: higher powers of hbar*v*q/gap
assert worst_kinetic < 0.02
power_ratio = (alpha_kinetic(0.04, tau, s_rest)
               / alpha_kinetic(0.02, tau, s_rest))
assert abs(power_ratio - 4) < 0.05


# ---------- microscopic test: exact orbitals of a disordered lattice -------
SIDE = 8
WIDTH = 3.0                          # box disorder, full width


def orbitals(potential, phases):
    one = np.eye(SIDE)
    chains = []
    for phase in phases:
        hop = np.exp(1j * phase) * np.roll(one, 1, axis=0)
        chains.append(-(hop + hop.conj().T))
    h = (np.kron(np.kron(chains[0], one), one)
         + np.kron(np.kron(one, chains[1]), one)
         + np.kron(np.kron(one, one), chains[2]))
    return np.linalg.eigh(h + np.diag(potential))


def window(x, width=0.1):
    return np.exp(-x**2 / (2 * width**2)) / (width * np.sqrt(2 * np.pi))


def absorption(up, down, split):
    """Sum over spin-flip pairs at the Fermi level (energy zero)."""
    e_up, u_up = up
    e_dn, u_dn = down
    overlap = abs(u_dn.conj().T @ u_up)**2
    weight = (e_up[None, :] - e_dn[:, None])**2 * overlap
    return np.pi * (window(e_dn + split / 2) @ weight
                    @ window(e_up - split / 2))


rng = np.random.default_rng(7)
splits = (1.0, 2.0)
q_lat = 0.05                         # spiral pitch enters as a bond phase
sums, counts = np.zeros(2), np.zeros(2)
for sample in range(8):
    potential = WIDTH * (rng.random(SIDE**3) - 0.5)
    twist = (2 * np.pi / SIDE * np.mod(
        (sample + 0.5) * np.array([0.8192, 0.6711, 0.5497]), 1))
    base = orbitals(potential, twist)
    spiral = orbitals(potential, twist + np.array([q_lat, 0, 0]))
    for i, split in enumerate(splits):
        sums[i] += absorption(base, spiral, split)
        counts[i] += np.sum(abs(base[0]) < split / 2)
    if sample == 0:
        number = np.sum(abs(base[0]) < 0.5)
        lat_zero = absorption(base, base, 1.0) / number
        double = orbitals(potential, twist + np.array([2 * q_lat, 0, 0]))
        lat_ratio = (absorption(base, double, 1.0)
                     / absorption(base, spiral, 1.0))
        random_field = 0.5 * (rng.random(SIDE**3) - 0.5)
        lat_field = absorption(orbitals(potential - random_field, twist),
                               orbitals(potential + random_field, twist),
                               1.0) / number
eta_lattice = sums / counts / q_lat**2

k = 2 * np.pi * (np.arange(60) + 0.5) / 60
kx, ky, kz = np.meshgrid(k, k, k, indexing="ij")
shell = window(-2 * (np.cos(kx) + np.cos(ky) + np.cos(kz)))
dos_lat = shell.mean()
vx2_lat = (4 * np.sin(kx)**2 * shell).mean() / dos_lat
tau_lat = 1 / (2 * np.pi * dos_lat * WIDTH**2 / 12)
eta_drude = np.array([vx2_lat * tau_lat / (d * (1 + (d * tau_lat)**2))
                      for d in splits])
assert lat_zero < 1e-12
assert lat_field > 0.01
assert abs(lat_ratio - 4) < 0.3
# finite samples, Born rate and band curvature limit the agreement
assert np.all(abs(eta_lattice / eta_drude - 1) < 0.2)


# ---------- spectral-function integral for a parabolic band ----------
def eta_spectral(gap_, broadening, spin_density):
    hi, lo = fermi_energy + gap_ / 2, fermi_energy - gap_ / 2
    g_hi = broadening / 2 * np.sqrt(hi / fermi_energy)
    g_lo = broadening / 2 * np.sqrt(lo / fermi_energy)

    def integrand(e):
        a = g_hi / np.pi / ((e - hi)**2 + g_hi**2)
        b = g_lo / np.pi / ((e - lo)**2 + g_lo**2)
        return (e / fermi_energy)**1.5 * a * b

    value = quad(integrand, 0, 40 * fermi_energy,
                 points=[lo, fermi_energy, hi], limit=500)[0]
    return np.pi * HBAR**2 / (2 * spin_density) * dos * v**2 / 3 * value


small_gap, small_width = 0.02 * fermi_energy, 0.01 * fermi_energy
weak_ratio = (eta_spectral(small_gap, small_width, dos * small_gap / 2)
              / eta_formula(1.0, small_gap, v, HBAR / small_width))
assert abs(weak_ratio - 1) < 2e-3

# ---------- example and neglected effects ----------
eta = eta_formula(share, gap, v, tau)
eta_all = eta_formula(1.0, gap, v, tau)
finite_ratio = eta_spectral(gap, HBAR / tau, s_total) / eta
k_up = np.sqrt(2 * MASS * (fermi_energy + gap / 2)) / HBAR
k_dn = np.sqrt(2 * MASS * (fermi_energy - gap / 2)) / HBAR
ee_width = gap**2 / fermi_energy     # scale for electrons excited by gap
# Here both spin states lie at the Fermi level: the e-e width is then about
# (pi*kT)^2/(2*E_F) = 0.0007 eV at 300 K, and eta changes by only about 0.3%.
ee_ratio = eta_formula(share, gap, v, HBAR / (HBAR / tau + ee_width)) / eta
conductivity = density * 1e27 * sc.e**2 * tau * 1e-15 / sc.m_e
gyro = 2 * MU_B / sc.hbar
eddy = (gyro * conductivity * sc.mu_0**2 * magnetization
        * (thickness * 1e-9)**2 / 12)
thermal = sc.k * temperature / sc.e

print(f"Fermi energy {fermi_energy:.1f} eV, splitting {gap:.1f} eV")
print(f"relaxation time {tau:.1f} fs")
print(f"magnetization {magnetization/1e3:.0f} kA/m")
print(f"stiffness {stiffness*1e3:.1f} meV nm^2")
print(f"uniform frequency {frequency/1e9:.0f} GHz")
print(f"uniform quantum {uniform_energy*1e3:.4f} meV")
print(f"Fermi velocity {v:.3f} nm/fs")
print(f"mean free path {v*tau:.2f} nm")
print(f"electron density {density:.1f} nm^-3")
print(f"DOS per spin {dos:.2f} /(eV nm^3)")
print(f"mobile spin density {s_mobile:.2f} hbar/nm^3")
print(f"total spin density {s_total:.2f} hbar/nm^3")
print(f"mobile share p {share:.4f}")
print(f"gap*tau/hbar {gap*tau/HBAR:.3f}")
print(f"diffusivity v^2 tau/3 {v**2*tau/3:.3f} nm^2/fs")
print(f"eta {eta:.5f} nm^2 = {eta*1e-18:.3e} m^2")
print(f"eta if all spin were mobile (p=1) {eta_all:.4f} nm^2")
for q in (0.05, 0.1, 0.2, 0.4):
    e = spin_wave(q, tau, s_rest)[0]
    print(f"q {q:.2f}/nm: energy {e.real*1e3:.4f} meV, "
          f"alpha {-e.imag/e.real:.3e}, eta q^2 {eta*q*q:.3e}")
    print(f"  amplitude lifetime {-HBAR/e.imag/1e6:.4g} ns")
print(f"background damping (input) {background:.4f}")
print(f"q where eta q^2 = background {np.sqrt(background/eta):.3f} /nm")
print(f"same q for p=1 {np.sqrt(background/eta_all):.3f} /nm")
print(f"kinetic test: largest deviation {worst_kinetic:.2e}")
print(f"kinetic alpha(0.04)/alpha(0.02) {power_ratio:.4f}")
print(f"lattice alpha at q=0 {lat_zero:.1e}")
print(f"lattice alpha at q=0, fixed random field {lat_field:.4f}")
print(f"lattice alpha(2q)/alpha(q) {lat_ratio:.3f}")
print(f"lattice tau {tau_lat:.3f} hbar/hopping")
for i, split in enumerate(splits):
    print(f"lattice gap {split:.0f} hopping: eta {eta_lattice[i]:.3f}, "
          f"formula {eta_drude[i]:.3f} a^2")
print(f"spectral/formula at weak splitting {weak_ratio:.5f}")
print("Neglected effects, example numbers:")
print(f"finite gap/E_F, unequal lifetimes: eta x {finite_ratio:.3f}")
print(f"Stoner continuum reaches zero energy at {k_up-k_dn:.3f} /nm")
print(f"disorder broadening hbar/tau {HBAR/tau:.3f} eV")
print(f"e-e width if electrons were excited by the gap, {ee_width:.2f} eV: "
      f"eta x {ee_ratio:.2f}")
print(f"resistivity of model {1e8/conductivity:.1f} uOhm cm")
print(f"eddy-current damping, {thickness:.0f} nm film {eddy:.2e}")
print(f"thermal energy at {temperature:.0f} K {thermal:.4f} eV")
print("all assertions hold")
```

Output:

```
Fermi energy 5.0 eV, splitting 1.0 eV
relaxation time 3.0 fs
magnetization 800 kA/m
stiffness 4.0 meV nm^2
uniform frequency 10 GHz
uniform quantum 0.0414 meV
Fermi velocity 1.326 nm/fs
mean free path 3.98 nm
electron density 50.8 nm^-3
DOS per spin 7.62 /(eV nm^3)
mobile spin density 3.81 hbar/nm^3
total spin density 43.13 hbar/nm^3
mobile share p 0.0883
gap*tau/hbar 4.558
diffusivity v^2 tau/3 1.759 nm^2/fs
eta 0.00469 nm^2 = 4.694e-21 m^2
eta if all spin were mobile (p=1) 0.0532 nm^2
q 0.05/nm: energy 0.0514 meV, alpha 1.177e-05, eta q^2 1.174e-05
  amplitude lifetime 1089 ns
q 0.10/nm: energy 0.0813 meV, alpha 4.743e-05, eta q^2 4.694e-05
  amplitude lifetime 170.6 ns
q 0.20/nm: energy 0.2012 meV, alpha 1.957e-04, eta q^2 1.878e-04
  amplitude lifetime 16.72 ns
q 0.40/nm: energy 0.6789 meV, alpha 8.907e-04, eta q^2 7.511e-04
  amplitude lifetime 1.088 ns
background damping (input) 0.0080
q where eta q^2 = background 1.305 /nm
same q for p=1 0.388 /nm
kinetic test: largest deviation 2.83e-03
kinetic alpha(0.04)/alpha(0.02) 4.0049
lattice alpha at q=0 5.4e-30
lattice alpha at q=0, fixed random field 0.0397
lattice alpha(2q)/alpha(q) 4.143
lattice tau 1.490 hbar/hopping
lattice gap 1 hopping: eta 1.270, formula 1.082 a^2
lattice gap 2 hopping: eta 0.186, formula 0.176 a^2
spectral/formula at weak splitting 0.99996
Neglected effects, example numbers:
finite gap/E_F, unequal lifetimes: eta x 0.995
Stoner continuum reaches zero energy at 1.147 /nm
disorder broadening hbar/tau 0.219 eV
e-e width if electrons were excited by the gap, 0.20 eV: eta x 1.70
resistivity of model 23.3 uOhm cm
eddy-current damping, 20 nm film 3.18e-05
thermal energy at 300 K 0.0259 eV
all assertions hold
```
